# Smooth particle-mesh Ewald: scheme, force error and N log N cost: a program that tests the result

```python
# Smooth particle-mesh Ewald (SPME) for point charges in a periodic cubic cell.
# Result under test: with B-splines of order p on a mesh of spacing h, the force
# obtained as the exact gradient of the mesh energy has the leading error
#   dF = q h^(p-1) B_{p-1}(frac(x/h)) / (p-1)!  d^p phi / dx^p ,
# and at fixed density, splitting, cutoff, h and p the work grows as N log N.
# Symbols: q charge (e), L cell side (A), K mesh points per side, h = L/K,
# beta Ewald splitting (1/A), phi reciprocal-space potential (V),
# B_n Bernoulli polynomial, COULOMB = e^2/(4 pi eps0) in eV A.
import numpy as np
from math import factorial, comb, pi, sqrt, log
from scipy import constants, fft
from scipy.special import erfc, bernoulli
from scipy.spatial import cKDTree

COULOMB = constants.e / (4 * pi * constants.epsilon_0 * constants.angstrom)
SPACING, MAX_SHIFT, BETA = 3.0, 0.75, 0.35
rng = np.random.default_rng(7)


def rms(a):
    return float(np.sqrt(np.mean(np.square(a))))


def ionic_cell(n, max_shift):
    sites = np.indices((n, n, n)).reshape(3, -1).T
    charge = 1.0 - 2.0 * (sites.sum(axis=1) % 2)
    pos = (sites + 0.5) * SPACING
    pos = pos + rng.uniform(-max_shift, max_shift, pos.shape)
    return pos, charge, n * SPACING


def bspline(p, w):
    """M_p(w+j) and M_p'(w+j) for j = 0..p-1, with 0 <= w < 1."""
    w = np.asarray(w, float)
    values = np.ones((1,) + w.shape)
    for order in range(2, p + 1):
        lower = values
        values = np.zeros((order,) + w.shape)
        slopes = np.zeros((order,) + w.shape)
        for j in range(order):
            if j < order - 1:
                values[j] += (w + j) * lower[j]
                slopes[j] += lower[j]
            if j > 0:
                values[j] += (order - w - j) * lower[j - 1]
                slopes[j] -= lower[j - 1]
        values /= order - 1
    return values, slopes


def node_sum(p, theta):
    """Sum over nodes j of M_p(j) exp(-i theta j)."""
    at_nodes = bspline(p, 0.0)[0]
    return np.exp(-1j * np.multiply.outer(theta, np.arange(p))) @ at_nodes


def influence(K, p, L, beta):
    full, half = np.fft.fftfreq(K) * K, np.arange(K // 2 + 1)

    def b_squared(n):
        d2 = np.abs(node_sum(p, 2 * pi * n / K)) ** 2
        return np.where(d2 > 1e-20, 1 / np.maximum(d2, 1e-20), 0.0)

    kf, kh = (2 * pi * full / L) ** 2, (2 * pi * half / L) ** 2
    k2 = kf[:, None, None] + kf[None, :, None] + kh[None, None, :]
    k2[0, 0, 0] = 1.0
    G = 4 * pi * COULOMB / L**3 * np.exp(-k2 / (4 * beta**2)) / k2
    G[0, 0, 0] = 0.0
    bf, bh = b_squared(full), b_squared(half)
    return G * bf[:, None, None] * bf[None, :, None] * bh[None, None, :]


def spme(pos, charge, L, K, p, G):
    """Mesh energy, its exact negative gradient, number of mesh updates."""
    u = pos.T * K / L
    cell = np.floor(u).astype(int)
    w, dw = bspline(p, u - cell)
    node = (cell[None] - np.arange(p)[:, None, None]) % K
    ix, iy, iz = node[:, 0], node[:, 1], node[:, 2]
    index = (ix[:, None, None] * K + iy[None, :, None]) * K + iz[None, None]
    share = np.einsum('an,bn,cn->abcn', w[:, 0], w[:, 1], w[:, 2] * charge)
    Q = np.bincount(index.ravel(), share.ravel(), K**3).reshape(K, K, K)
    phi = fft.irfftn(G * fft.rfftn(Q), s=(K, K, K)) * K**3
    local = phi.ravel()[index]
    force = np.empty_like(pos)
    for axis in range(3):
        f = [dw[:, a] if a == axis else w[:, a] for a in range(3)]
        grad = np.einsum('abcn,an,bn,cn->n', local, f[0], f[1], f[2])
        force[:, axis] = -charge * grad * K / L
    return 0.5 * float(np.sum(Q * phi)), force, index.size


def direct_reciprocal(pos, charge, L, beta, orders, tail=1e-18):
    """Explicit wave-vector sum: energy, d^m phi/dx_a^m, number of vectors."""
    kmax = 2 * beta * sqrt(-log(tail))
    nmax = int(kmax * L / (2 * pi))
    kx = 2 * pi / L * np.arange(nmax + 1)
    ky = 2 * pi / L * np.arange(-nmax, nmax + 1)
    m = len(ky)
    k2 = (kx[:, None, None]**2 + ky[None, :, None]**2 + ky[None, None, :]**2)
    inside = (k2 > 1e-12) & (k2 <= kmax**2)
    safe = np.where(inside, k2, 1.0)
    A = np.where(inside, np.exp(-safe / (4 * beta**2)) / safe, 0.0)
    A *= 4 * pi * COULOMB / L**3
    twice = np.where(kx > 0, 2, 1)[:, None, None]
    vectors = int(np.sum(inside * twice))
    A = (A * twice).reshape(nmax + 1, m * m)
    chunks = [slice(s, s + 256) for s in range(0, len(pos), 256)]

    def waves(c):
        return (np.exp(1j * np.outer(pos[c, 0], kx)),
                np.exp(1j * np.outer(pos[c, 1], ky)),
                np.exp(1j * np.outer(pos[c, 2], ky)))

    S = np.zeros((nmax + 1, m * m), complex)
    for c in chunks:
        ex, ey, ez = waves(c)
        eyz = (ey[:, :, None] * ez[:, None, :]).reshape(len(ex), m * m)
        S += (ex * charge[c, None]).T @ eyz
    energy = 0.5 * float(np.sum(A * np.abs(S)**2))
    T = A * S.conj()
    result = {order: np.empty_like(pos) for order in orders}
    for c in chunks:
        ex, ey, ez = waves(c)

        def contract(fx_T, fy, fz):
            g = fx_T.reshape(len(fy), m, m)
            return np.sum((g @ fz[:, :, None])[:, :, 0] * fy, axis=1).real

        plain = ex @ T
        for order in orders:
            dx, dy = (1j * kx)**order, (1j * ky)**order
            result[order][c, 0] = contract((ex * dx) @ T, ey, ez)
            result[order][c, 1] = contract(plain, ey * dy, ez)
            result[order][c, 2] = contract(plain, ey, ez * dy)
    return energy, result, vectors


def real_space(pos, charge, L, beta, cutoff):
    pairs = cKDTree(pos % L, boxsize=L).query_pairs(cutoff,
                                                  output_type='ndarray')
    i, j = pairs[:, 0], pairs[:, 1]
    d = pos[i] - pos[j]
    d -= L * np.round(d / L)
    r = np.sqrt(np.sum(d * d, axis=1))
    qq = COULOMB * charge[i] * charge[j]
    screened = erfc(beta * r) / r
    gauss = 2 * beta / sqrt(pi) * np.exp(-(beta * r)**2)
    pair_force = (qq * (screened + gauss) / r**2)[:, None] * d
    N = len(pos)
    force = np.stack([np.bincount(i, pair_force[:, a], N)
                      - np.bincount(j, pair_force[:, a], N)
                      for a in range(3)], axis=1)
    return float(np.sum(qq * screened)), force, len(pairs)


def self_energy(charge, beta):
    return -COULOMB * beta / sqrt(pi) * float(np.sum(charge**2))


def bernoulli_poly(n, x):
    numbers = bernoulli(n)
    return sum(comb(n, k) * numbers[k] * x**(n - k) for k in range(n + 1))


ORDERS = (4, 5, 6, 8)

# Spline transform by quadrature, and the alias series of the interpolant.
gx, gw = np.polynomial.legendre.leggauss(24)
gx, gw = (gx + 1) / 2, gw / 2
omega, theta, u_test = 2.3, 1.1, 5.37
images = theta + 2 * pi * np.arange(-3000, 3001)
for p in ORDERS:
    v = bspline(p, gx)[0]
    x = gx[None, :] + np.arange(p)[:, None]
    numeric = np.sum(v * np.exp(-1j * omega * x) * gw)
    box = (1 - np.exp(-1j * omega)) / (1j * omega)
    assert abs(numeric - box**p) < 1e-12
    w = bspline(p, u_test - 5)[0]
    interp = np.sum(w * np.exp(1j * theta * (5 - np.arange(p))))
    interp /= node_sum(p, theta)
    c = images**(-float(p)) if p % 2 == 0 else 1 / images**p
    series = np.sum(c * np.exp(1j * images * u_test)) / np.sum(c)
    assert abs(interp - series) < 1e-9
    assert abs(interp - np.exp(1j * theta * u_test)) > 1e-8
nyquist = {p: abs(node_sum(p, pi)) for p in (5, 6)}
assert nyquist[5] < 1e-14 and nyquist[6] > 0.05

# Mesh force is the gradient of the mesh energy, not the exact Ewald force.
pos, charge, L = ionic_cell(4, MAX_SHIFT)
_, deriv, _ = direct_reciprocal(pos, charge, L, BETA, (1,) + ORDERS)
exact_force = -charge[:, None] * deriv[1]
G = influence(8, 4, L, BETA)
coarse_force = spme(pos, charge, L, 8, 4, G)[1]
step, fd = 1e-4, np.empty(3)
for a in range(3):
    ends = []
    for sign in (1, -1):
        moved = pos.copy()
        moved[0, a] += sign * step
        ends.append(spme(moved, charge, L, 8, 4, G)[0])
    fd[a] = -(ends[0] - ends[1]) / (2 * step)
fd_error = np.max(np.abs(fd - coarse_force[0]))
assert fd_error < 1e-6
assert np.max(np.abs(exact_force[0] - coarse_force[0])) > 10 * fd_error

# Force error against spline order and mesh spacing, over eight mesh offsets.
MESHES = (8, 12, 16, 24, 32, 48, 64)
error, estimate, residual = {}, {}, {}
for p in ORDERS:
    source = charge[:, None] * deriv[p]
    bern = abs(bernoulli(2 * p - 2)[-1]) / factorial(2 * p - 2)
    for K in MESHES:
        h = L / K
        G = influence(K, p, L, BETA)
        measured, leading = [], []
        for s in range(8):
            shifted = pos + s * h / 8
            measured.append(spme(shifted, charge, L, K, p, G)[1]
                            - exact_force)
            poly = bernoulli_poly(p - 1, (shifted / h) % 1.0)
            leading.append(h**(p - 1) * poly / factorial(p - 1) * source)
        measured, leading = np.array(measured), np.array(leading)
        error[p, K] = rms(measured)
        estimate[p, K] = h**(p - 1) * sqrt(bern) * rms(source)
        residual[p, K] = rms(measured - leading) / rms(leading)
slope = {p: log(error[p, 48] / error[p, 64]) / log(64 / 48) for p in ORDERS}
for p in ORDERS:
    assert abs(slope[p] - (p - 1)) < 0.4
    assert abs(error[p, 64] / estimate[p, 64] - 1) < 0.2
    # the remainder is one order higher in h than the leading term, so
    # halving h about halves the ratio of the two
    assert 0.2 < residual[p, 64] / residual[p, 32] < 0.6

# Lattice energy of the undisplaced crystal against a direct Evjen sum.
ORDER, CUTOFF, CONVERGED = 6, 10.0, 11.99
lat, lat_q, lat_L = ionic_cell(8, 0.0)
lat = lat + np.array([0.31, 0.17, 0.23])
lat_E = (real_space(lat, lat_q, lat_L, BETA, CONVERGED)[0]
         + self_energy(lat_q, BETA)
         + spme(lat, lat_q, lat_L, 32, ORDER,
                influence(32, ORDER, lat_L, BETA))[0])
madelung = -2 * SPACING * lat_E / (len(lat) * COULOMB)
axis = np.arange(-20, 21)
edge = np.where(np.abs(axis) == 20, 0.5, 1.0) * (1 - 2 * (axis % 2))
r2 = (axis[:, None, None]**2 + axis[None, :, None]**2
      + axis[None, None, :]**2).astype(float)
r2[20, 20, 20] = np.inf
evjen = -float(np.sum(edge[:, None, None] * edge[None, :, None]
                      * edge[None, None, :] / np.sqrt(r2)))
assert abs(madelung - evjen) < 1e-4


# A working radix-2 transform that counts its twiddle multiplications.
def counted_fft(a, counter):
    n = a.shape[-1]
    if n == 1:
        return a
    even = counted_fft(a[..., 0::2], counter)
    odd = counted_fft(a[..., 1::2], counter)
    turned = np.exp(-2j * pi * np.arange(n // 2) / n) * odd
    counter[0] += turned.size
    return np.concatenate([even + turned, even - turned], axis=-1)


multiplications = {}
for K in (8, 16, 32, 64):
    data = rng.normal(size=(K, K, K))
    out, counter = data.astype(complex), [0]
    for a in range(3):
        out = np.moveaxis(counted_fft(np.moveaxis(out, a, -1), counter), -1, a)
    assert np.max(np.abs(out - fft.fftn(data))) < 1e-9
    multiplications[K] = counter[0]
    assert counter[0] == round(K**3 / 2 * np.log2(K**3))

# Two system sizes with all numerical parameters held fixed.
runs = {}
for n in (8, 16):
    pos_n, q_n, L_n = ionic_cell(n, MAX_SHIFT)
    K = 4 * n
    E_k, d_n, vectors = direct_reciprocal(pos_n, q_n, L_n, BETA, (1,), 1e-12)
    F_k = -q_n[:, None] * d_n[1]
    E_full, F_full, _ = real_space(pos_n, q_n, L_n, BETA, CONVERGED)
    E_cut, F_cut, pairs = real_space(pos_n, q_n, L_n, BETA, CUTOFF)
    E_mesh, F_mesh, updates = spme(pos_n, q_n, L_n, K, ORDER,
                                   influence(K, ORDER, L_n, BETA))
    E_self = self_energy(q_n, BETA)
    if n == 8:
        other = 0.6
        E2, d2, _ = direct_reciprocal(pos_n, q_n, L_n, other, (1,))
        E2r, F2r, _ = real_space(pos_n, q_n, L_n, other, CONVERGED)
        F2 = F2r - q_n[:, None] * d2[1]
        E2 += E2r + self_energy(q_n, other)
        beta_gap = rms(F2 - F_full - F_k)
        assert beta_gap < 1e-6
        assert abs(E2 - (E_full + E_k + E_self)) < 1e-4
    runs[n] = dict(N=len(q_n), L=L_n, K=K, pairs=pairs, updates=updates,
                   direct=len(q_n) * vectors, fft=2 * multiplications[K],
                   real=E_cut, mesh=E_mesh, self=E_self,
                   total=E_cut + E_mesh + E_self,
                   exact=E_full + E_k + E_self,
                   force=rms(F_full + F_k), mesh_err=rms(F_mesh - F_k),
                   cut_err=rms(F_cut - F_full),
                   all_err=rms(F_mesh + F_cut - F_k - F_full),
                   net=float(np.linalg.norm(F_mesh.sum(axis=0))),
                   net_exact=float(np.linalg.norm(F_k.sum(axis=0))))
small, large = runs[8], runs[16]
for key in ('mesh_err', 'cut_err'):
    assert abs(large[key] / small[key] - 1) < 0.15
assert abs(large['pairs'] / small['pairs'] / 8 - 1) < 0.02
assert 55 < large['direct'] / small['direct'] < 73
assert small['net'] > 1e3 * small['net_exact']

print(f"Coulomb constant: {COULOMB:.5f} eV A")
print(f"site spacing {SPACING} A, max shift {MAX_SHIFT} A, beta {BETA} 1/A")
print(f"node sum at theta=pi: p=5 {nyquist[5]:.1e}, p=6 {nyquist[6]:.5f}")
print(f"gradient check, largest deviation: {fd_error:.1e} eV/A")
print(f"64 ions, L = {L:.1f} A, rms exact reciprocal force component: "
      f"{rms(exact_force):.4f} eV/A")
print("rms mesh force error per component (eV/A), 64 ions")
print("K    h (A)    p=4       p=5       p=6       p=8")
for K in MESHES:
    print(f"{K:<4d} {L / K:.4f}  "
          + "  ".join(f"{error[p, K]:.2e}" for p in ORDERS))
print("leading-order estimate (eV/A), same columns")
for K in (12, 16, 64):
    print(f"{K:<4d} {L / K:.4f}  "
          + "  ".join(f"{estimate[p, K]:.2e}" for p in ORDERS))
print("rms of d^p phi/dx^p (V/A^p): "
      + ", ".join(f"{rms(deriv[p]):.4f}" for p in ORDERS))
print("log slope of error, K=48 to 64: "
      + ", ".join(f"{slope[p]:.3f}" for p in ORDERS))
for K in (32, 64):
    print(f"relative remainder after leading term, K={K}: "
          + ", ".join(f"{residual[p, K]:.3f}" for p in ORDERS))
print(f"Madelung constant: SPME {madelung:.6f}, Evjen sum {evjen:.6f}")
print(f"rms force change, beta 0.35 to {other} 1/A: {beta_gap:.1e} eV/A")
print(f"size runs: p = {ORDER}, h = {small['L'] / small['K']:.2f} A, "
      f"cutoff {CUTOFF} A")
ROWS = (("ions", 'N', "d"), ("cell side (A)", 'L', ".1f"),
        ("mesh points per side", 'K', "d"),
        ("real-space energy (eV)", 'real', ".4f"),
        ("mesh energy (eV)", 'mesh', ".4f"),
        ("self energy (eV)", 'self', ".4f"),
        ("total energy, SPME (eV)", 'total', ".4f"),
        ("total energy, converged Ewald (eV)", 'exact', ".4f"),
        ("rms total force component (eV/A)", 'force', ".4f"),
        ("rms mesh error (eV/A)", 'mesh_err', ".2e"),
        ("rms cutoff error (eV/A)", 'cut_err', ".2e"),
        ("rms total error (eV/A)", 'all_err', ".2e"),
        ("net mesh force (eV/A)", 'net', ".1e"),
        ("net exact reciprocal force (eV/A)", 'net_exact', ".1e"),
        ("pairs within cutoff", 'pairs', "d"),
        ("mesh updates in spreading", 'updates', "d"),
        ("multiplications, two FFTs", 'fft', "d"),
        ("ion-wavevector terms, direct sum", 'direct', "d"))
for label, key, form in ROWS:
    print(f"{label}: {small[key]:{form}} | {large[key]:{form}}")
print(f"FFT multiplications per ion: {small['fft'] / small['N']:.0f} | "
      f"{large['fft'] / large['N']:.0f}")
print("PASS")
```

Running it gives:

```
Coulomb constant: 14.39965 eV A
site spacing 3.0 A, max shift 0.75 A, beta 0.35 1/A
node sum at theta=pi: p=5 4.6e-17, p=6 0.13333
gradient check, largest deviation: 2.9e-10 eV/A
64 ions, L = 12.0 A, rms exact reciprocal force component: 0.3419 eV/A
rms mesh force error per component (eV/A), 64 ions
K    h (A)    p=4       p=5       p=6       p=8
8    1.5000  6.05e-03  2.36e-03  8.75e-04  2.40e-04
12   1.0000  9.49e-04  2.13e-04  4.44e-05  3.57e-06
16   0.7500  3.28e-04  5.47e-05  7.20e-06  2.44e-07
24   0.5000  7.75e-05  9.03e-06  6.45e-07  7.97e-09
32   0.3750  3.02e-05  2.72e-06  1.32e-07  8.36e-10
48   0.2500  8.32e-06  5.12e-07  1.50e-08  3.92e-11
64   0.1875  3.42e-06  1.59e-07  3.38e-09  4.79e-12
leading-order estimate (eV/A), same columns
12   1.0000  5.00e-04  1.27e-04  1.36e-05  5.20e-07
16   0.7500  2.11e-04  4.01e-05  3.22e-06  6.94e-08
64   0.1875  3.30e-06  1.57e-07  3.14e-09  4.24e-12
rms of d^p phi/dx^p (V/A^p): 0.0870, 0.1393, 0.0938, 0.1421
log slope of error, K=48 to 64: 3.096, 4.073, 5.185, 7.313
relative remainder after leading term, K=32: 0.474, 0.287, 0.684, 0.914
relative remainder after leading term, K=64: 0.224, 0.125, 0.310, 0.386
Madelung constant: SPME 1.747565, Evjen sum 1.747565
rms force change, beta 0.35 to 0.6 1/A: 1.9e-08 eV/A
size runs: p = 6, h = 0.75 A, cutoff 10.0 A
ions: 512 | 4096
cell side (A): 24.0 | 48.0
mesh points per side: 32 | 64
real-space energy (eV): -738.9840 | -5966.2386
mesh energy (eV): 55.2919 | 517.7078
self energy (eV): -1455.8441 | -11646.7527
total energy, SPME (eV): -2139.5362 | -17095.2835
total energy, converged Ewald (eV): -2139.5357 | -17095.2797
rms total force component (eV/A): 1.0677 | 1.1134
rms mesh error (eV/A): 6.13e-06 | 6.09e-06
rms cutoff error (eV/A): 4.39e-06 | 4.59e-06
rms total error (eV/A): 7.51e-06 | 7.51e-06
net mesh force (eV/A): 3.6e-04 | 7.6e-04
net exact reciprocal force (eV/A): 4.6e-15 | 2.7e-14
pairs within cutoff: 39831 | 318932
mesh updates in spreading: 110592 | 884736
multiplications, two FFTs: 491520 | 4718592
ion-wavevector terms, direct sum: 5955584 | 381599744
FFT multiplications per ion: 960 | 1152
PASS
```
